# Four Zero Modes and Two Quadratic Bending Branches of a Wire: test program

```python
"""
Result under test: a straight periodic wire (axis z, period c) with zero forces and
atoms off the axis has four zero modes at q=0 (three translations and the twist about z).
If the wire also carries no bending moment and no torque, as symmetry ensures for this
tube, its two bending branches obey  rho*omega^2 = T*q^2 + B*q^4  at small q, so they
are quadratic only at zero tension. A residual moment or torque can make the longest
bending waves unstable even at zero forces and zero tension.
  phi : force constants (eV/A^2)      C(q) : their lattice Fourier sum
  T   : axial tension dE/dc (eV/A)    B    : bending stiffness (eV A)
  rho : mass per length               S    : q^2 coefficient of the bending trial energy
Model: Morse pairs plus a many-body density term; neighbours are chosen by cell index,
so the energy is exactly invariant under translations and rotations.
Lengths in angstrom, energies in eV, masses in atomic mass units u.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize

DEPTH, DECAY, BOND = 1.0, 2.5, 2.5      # eV, 1/A, A
EMBED, RHO0, MASS = 0.1, 6.0, 50.0      # eV, dimensionless, u
REACH, NCELL = 2, 9                     # neighbour range in cells, supercell length
SHIFTS = range(-REACH, REACH + 1)
STEP = 1e-30                            # complex-step increment
EZ = np.array([0.0, 0.0, 1.0])
TO_EV = const.hbar * np.sqrt(const.e / const.atomic_mass) / 1e-10 / const.e


def self_mask(n):
    mask = np.zeros((n, len(SHIFTS) * n))
    mask[np.arange(n), REACH * n + np.arange(n)] = 1.0
    return mask


def cell_energy(pos, image):
    """Energy per cell; image(pos, l) gives the atoms of cell l."""
    mask = self_mask(len(pos))
    neigh = np.concatenate([image(pos, l) for l in SHIFTS])
    d = neigh[None] - pos[:, None]
    r = np.sqrt((d * d).sum(-1) + mask)
    e = (1 - mask) * np.exp(-DECAY * (r - BOND))
    pair = 0.5 * DEPTH * (e * e - 2 * e).sum()
    return pair + 0.5 * EMBED * ((e.sum(1) - RHO0) ** 2).sum()


def straight(period):
    return lambda pos, l: pos + l * period * EZ


def ring(angle):
    def image(pos, l):
        co, si = np.cos(l * angle), np.sin(l * angle)
        x, y, z = pos.T
        return np.stack([x * co - z * si, y, x * si + z * co], axis=1)
    return image


def forces(local, period):
    """Forces in a periodic supercell; local[m] is measured from the origin of cell m."""
    mask = self_mask(local.shape[1])
    neigh = np.concatenate([np.roll(local, -l, 0) + l * period * EZ for l in SHIFTS], 1)
    d = neigh[:, None] - local[:, :, None]
    r = np.sqrt((d * d).sum(-1) + mask)
    e = (1 - mask) * np.exp(-DECAY * (r - BOND))
    excess = e.sum(-1) - RHO0
    excess_n = np.concatenate([np.roll(excess, -l, 0) for l in SHIFTS], 1)
    slope = (-2 * DECAY * DEPTH * (e * e - e)
             - DECAY * EMBED * e * (excess[:, :, None] + excess_n[:, None, :]))
    return ((slope / r)[..., None] * d).sum(2)


def force_constants(pos, period):
    """phi[m, a, b]: coordinate a in cell m, coordinate b in cell 0."""
    n = len(pos)
    phi = np.zeros((NCELL, 3 * n, 3 * n))
    for b in range(3 * n):
        local = np.tile(pos, (NCELL, 1, 1)).astype(complex)
        local[0, b // 3, b % 3] += 1j * STEP
        phi[:, :, b] = -forces(local, period).imag.reshape(NCELL, -1) / STEP
    return phi


CELL_INDEX = (np.arange(NCELL) + NCELL // 2) % NCELL - NCELL // 2


def z_separation(pos, period):
    z = np.repeat(pos[:, 2], 3)
    return z[None, None, :] - z[None, :, None] - CELL_INDEX[:, None, None] * period


def c_matrix(phi, pos, period, q):
    return (phi * np.exp(1j * q * z_separation(pos, period))).sum(0)


def eigen(phi, pos, period, q):
    c = c_matrix(phi, pos, period, q)
    return np.linalg.eigvalsh((c + c.conj().T) / 2) / MASS


def signed_energy(lam):
    return np.sign(lam) * np.sqrt(np.abs(lam)) * TO_EV


layer = BOND * np.sqrt(2 / 3)
angles = np.array([0, 2, 4, 1, 3, 5]) * np.pi / 3
radius0 = BOND / np.sqrt(3)
start = np.stack([radius0 * np.cos(angles), radius0 * np.sin(angles),
                  np.repeat([0.0, layer], 3)], axis=1)
n_atoms = len(start)


def relax(period):
    pos = start.copy()
    pos[:, 2] *= period / (2 * layer)
    for _ in range(40):
        f = forces(np.tile(pos, (NCELL, 1, 1)), period)[0]
        if np.abs(f).max() < 1e-12:
            return pos
        c0 = force_constants(pos, period).sum(0)
        step = np.linalg.pinv((c0 + c0.T) / 2, rcond=1e-6, hermitian=True) @ f.ravel()
        pos = pos + step.reshape(-1, 3)
    raise RuntimeError("relaxation did not converge")


def tension(pos, period):
    return cell_energy(pos.astype(complex), straight(period + 1j * STEP)).imag / STEP


def unit(a):
    return np.tile(np.eye(3)[a], n_atoms)


def tilt(pos, a):
    return np.outer(pos[:, a], EZ).ravel()


def twist(pos):
    return np.cross(EZ, pos).ravel()


def s_matrix(phi, pos, period):
    c0 = phi.sum(0)
    c2 = -0.5 * (phi * z_separation(pos, period) ** 2).sum(0)
    return np.array([[unit(a) @ c2 @ unit(b) - tilt(pos, a) @ c0 @ tilt(pos, b)
                      for b in (0, 1)] for a in (0, 1)])


# --- relaxed, tension-free tube
c_eq = brentq(lambda c: tension(relax(c), c), 0.93 * 2 * layer, 1.04 * 2 * layer,
              xtol=1e-13)
pos = relax(c_eq)
phi = force_constants(pos, c_eq)
c0 = phi.sum(0)
t_eq = tension(pos, c_eq)
assert abs(t_eq) < 1e-9
axis_radius = np.hypot(pos[:, 0], pos[:, 1]).mean()

# --- four zero modes, and only three for atoms on the axis
lam0 = eigen(phi, pos, c_eq, 0.0)
order = np.argsort(np.abs(lam0))
zero_count = int((np.abs(lam0) < 1e-10).sum())
assert zero_count == 4 and np.abs(lam0[order[4]]) > 1e-4
assert max(np.abs(c0 @ unit(a)).max() for a in range(3)) < 1e-10
twist_residual = np.abs(c0 @ twist(pos)).max()
assert twist_residual < 1e-9
line = np.array([[0, 0, 0], [0, 0, BOND]])
lam_line = eigen(force_constants(line, 2 * BOND), line, 2 * BOND, 0.0)
line_count = int((np.abs(lam_line) < 1e-10).sum())
assert line_count == 3

# --- rotational identity with nonzero forces: phi.(z x R) = - z x F
swollen = pos * np.array([1.03, 1.03, 1.0])
f_sw = forces(np.tile(swollen, (NCELL, 1, 1)), c_eq)[0]
lhs = force_constants(swollen, c_eq).sum(0) @ twist(swollen)
assert np.abs(f_sw).max() > 0.05
assert np.abs(lhs + np.cross(EZ, f_sw).ravel()).max() < 1e-9

# --- tilt identity, and order of the residual with and without the tilt term
c1 = 1j * (phi * z_separation(pos, c_eq)).sum(0)
for a in (0, 1):
    assert np.abs(c1 @ unit(a) - 1j * c0 @ tilt(pos, a)).max() < 1e-9
q1 = 0.01


def residual(q, with_tilt):
    v = unit(0) - 1j * q * tilt(pos, 0) * with_tilt
    return np.linalg.norm(c_matrix(phi, pos, c_eq, q) @ v)


order_bare = np.log2(residual(2 * q1, 0) / residual(q1, 0))
order_tilt = np.log2(residual(2 * q1, 1) / residual(q1, 1))
assert abs(order_bare - 1) < 0.02 and abs(order_tilt - 2) < 0.02

# --- stability and branch exponents
lowest = min(eigen(phi, pos, c_eq, q)[0] for q in np.linspace(0.02, np.pi / c_eq, 30))
assert lowest > 0
w1 = signed_energy(eigen(phi, pos, c_eq, q1)[:4])
w2 = signed_energy(eigen(phi, pos, c_eq, 2 * q1)[:4])
exponents = np.log2(w2 / w1)
assert np.abs(exponents - [2, 2, 1, 1]).max() < 0.02

# --- bending stiffness: phonon, trial vector, relaxed closed ring
total_mass = n_atoms * MASS
b_phonon = eigen(phi, pos, c_eq, q1)[0] * total_mass / c_eq / q1**4
trial = unit(0) - 1j * q1 * tilt(pos, 0)
b_trial = (trial.conj() @ c_matrix(phi, pos, c_eq, q1) @ trial).real / c_eq / q1**4
assert b_trial > b_phonon * (1 - 1e-5)
ring_cells = 200
alpha = 2 * np.pi / ring_cells
big_r = c_eq / alpha
bent = np.stack([(big_r + pos[:, 0]) * np.cos(pos[:, 2] / big_r), pos[:, 1],
                 (big_r + pos[:, 0]) * np.sin(pos[:, 2] / big_r)], axis=1)
e_straight = cell_energy(pos, straight(c_eq))


def ring_energy(u):
    return cell_energy(bent + u.reshape(-1, 3), ring(alpha)) - e_straight


def ring_gradient(u):
    return np.array([ring_energy(u + 1j * STEP * row).imag / STEP
                     for row in np.eye(len(u))])


fit = minimize(ring_energy, np.zeros(3 * n_atoms), jac=ring_gradient, method="BFGS",
               options={"gtol": 1e-8, "maxiter": 1500})
assert np.abs(ring_gradient(fit.x)).max() < 1e-5
b_ring = 2 * fit.fun * c_eq / alpha**2
assert abs(b_ring / b_phonon - 1) < 5e-3

# --- tension makes bending linear, compression makes it unstable
c_st = 1.01 * c_eq
pos_st = relax(c_st)
phi_st = force_constants(pos_st, c_st)
t_st = tension(pos_st, c_st)
s_st = s_matrix(phi_st, pos_st, c_st)
assert np.abs(s_st - t_st * c_st * np.eye(2)).max() < 1e-8 * abs(t_st * c_st) + 1e-9
assert np.abs(s_matrix(phi, pos, c_eq)).max() < 1e-8
slope = [eigen(phi_st, pos_st, c_st, q)[0] * total_mass / c_st / q**2
         for q in (q1, q1 / 2)]
t_phonon = (4 * slope[1] - slope[0]) / 3      # removes the q^4 part of omega^2
assert abs(t_phonon / t_st - 1) < 1e-3
c_co = 0.99 * c_eq
pos_co = relax(c_co)
t_co = tension(pos_co, c_co)
lam_co = eigen(force_constants(pos_co, c_co), pos_co, c_co, q1)[0]
assert t_co < 0 and lam_co < 0

# --- truncated force constants with only the translational rule restored
cut = 3.0
cells = pos[None] + (CELL_INDEX * c_eq)[:, None, None] * EZ
dist = np.linalg.norm(cells[:, :, None] - pos[None, None], axis=-1)
keep = np.repeat(np.repeat(dist < cut, 3, axis=1), 3, axis=2)
shift = np.array([unit(a) for a in range(3)]) / np.sqrt(n_atoms)
proj = np.eye(3 * n_atoms) - shift.T @ shift
c_cut = proj @ (phi * keep).sum(0) @ proj
lam_cut = np.linalg.eigvalsh((c_cut + c_cut.T) / 2) / MASS
cut_count = int((np.abs(lam_cut) < 1e-10).sum())
tw = twist(pos)
twist_cut = signed_energy(tw @ c_cut @ tw / (tw @ tw) / MASS)
assert cut_count == 3 and abs(twist_cut) > 1e-4

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
print(f"Morse depth {DEPTH} eV, decay {DECAY} 1/A, bond length {BOND} A")
print(f"density-term strength {EMBED} eV, reference density {RHO0}")
print(f"atomic mass {MASS} u, atoms per cell {n_atoms}, neighbour reach {REACH} cells")
print(f"relaxed period c = {c_eq:.5f} A")
print(f"relaxed tube radius = {axis_radius:.5f} A")
print(f"residual tension at c = {t_eq:.1e} eV/A")
print(f"zero modes at q=0: tube {zero_count}, atoms on axis {line_count}")
print(f"largest |C0 t| for twist = {twist_residual:.1e} eV/A")
print(f"lowest nonzero |hbar omega| at q=0 = {abs(signed_energy(lam0[order[4]])):.6f} eV")
print(f"swollen radius +3%: largest force = {np.abs(f_sw).max():.4f} eV/A")
print(f"swollen radius +3%: largest |C0 t| = {np.abs(lhs).max():.4f} eV/A")
print(f"residual order in q: no tilt {order_bare:.4f}, with tilt {order_tilt:.4f}")
print(f"small wavevector q = {q1} 1/A")
for k, name in enumerate(["bending 1", "bending 2", "linear 1", "linear 2"]):
    print(f"{name}: hbar omega(q) = {w1[k]:.4e} eV, (2q) = {w2[k]:.4e} eV, "
          f"exponent {exponents[k]:.4f}")
print(f"lowest hbar omega on q grid 0.02 1/A to pi/c = {signed_energy(lowest):.4e} eV")
print(f"B from phonon = {b_phonon:.4f} eV A")
print(f"B from phonon = {b_phonon / hartree / bohr:.4f} hartree bohr")
print(f"B from unrelaxed trial vector = {b_trial:.4f} eV A")
print(f"ring: {ring_cells} cells, curvature = {alpha / c_eq:.6f} 1/A")
print(f"ring: energy above straight tube = {fit.fun:.6e} eV per cell")
print(f"B from relaxed ring = {b_ring:.4f} eV A")
print(f"stretch +1%: T from energy = {t_st:.6f} eV/A")
print(f"stretch +1%: T c = {t_st * c_st:.6f} eV")
print(f"stretch +1%: S_xx = {s_st[0, 0]:.6f} eV, S_yy = {s_st[1, 1]:.6f} eV")
print(f"stretch +1%: T from phonon slope = {t_phonon:.6f} eV/A")
print(f"compression -1%: T = {t_co:.6f} eV/A")
print(f"compression -1%: signed hbar omega(q) = {signed_energy(lam_co):.4e} eV "
      "(negative means imaginary)")
print(f"force constants cut at {cut} A: zero modes left = {cut_count}")
print(f"force constants cut at {cut} A: signed twist hbar omega = {twist_cut:.6f} eV")
print("all good")
```

Printed output:

```
Morse depth 1.0 eV, decay 2.5 1/A, bond length 2.5 A
density-term strength 0.1 eV, reference density 6.0
atomic mass 50.0 u, atoms per cell 6, neighbour reach 2 cells
relaxed period c = 4.06008 A
relaxed tube radius = 1.44317 A
residual tension at c = 9.8e-15 eV/A
zero modes at q=0: tube 4, atoms on axis 3
largest |C0 t| for twist = 2.5e-14 eV/A
lowest nonzero |hbar omega| at q=0 = 0.030441 eV
swollen radius +3%: largest force = 2.3952 eV/A
swollen radius +3%: largest |C0 t| = 2.3952 eV/A
residual order in q: no tilt 0.9999, with tilt 2.0000
small wavevector q = 0.01 1/A
bending 1: hbar omega(q) = 5.0348e-06 eV, (2q) = 2.0138e-05 eV, exponent 1.9999
bending 2: hbar omega(q) = 5.0348e-06 eV, (2q) = 2.0138e-05 eV, exponent 1.9999
linear 1: hbar omega(q) = 4.8555e-04 eV, (2q) = 9.7104e-04 eV, exponent 0.9999
linear 2: hbar omega(q) = 7.2220e-04 eV, (2q) = 1.4442e-03 eV, exponent 0.9998
lowest hbar omega on q grid 0.02 1/A to pi/c = 2.0138e-05 eV
B from phonon = 44.8084 eV A
B from phonon = 3.1118 hartree bohr
B from unrelaxed trial vector = 105.6987 eV A
ring: 200 cells, curvature = 0.007738 1/A
ring: energy above straight tube = 5.436427e-03 eV per cell
B from relaxed ring = 44.7279 eV A
stretch +1%: T from energy = 0.913845 eV/A
stretch +1%: T c = 3.747389 eV
stretch +1%: S_xx = 3.747389 eV, S_yy = 3.747389 eV
stretch +1%: T from phonon slope = 0.913845 eV/A
compression -1%: T = -0.924850 eV/A
compression -1%: signed hbar omega(q) = -7.1804e-05 eV (negative means imaginary)
force constants cut at 3.0 A: zero modes left = 3
force constants cut at 3.0 A: signed twist hbar omega = 0.009684 eV
all good
```
